## Appendix: Resistivity slope and specific heat at an order–disorder transition

### A.1 Premises and conventions

The alloy has the body-centred cubic lattice of beta-brass, with $N$ sites in a volume $V$ and site density $n_s=N/V$. A variable $s_i=+1$ marks a copper atom on site $i$, and $s_i=-1$ a zinc atom. The two species are present in equal numbers. Shell $n$ contains the $z_n$ neighbours at distance $R_n$ from a site. The derivation uses the following premises.

**P1. Configurations.** The atoms are in equilibrium at temperature $T$, with configurational energy

$$H=-\sum_n J_n\sum_{(ij)\in n}s_is_j ,$$

where each pair is counted once. A negative $J_1$ therefore favours unlike nearest neighbours. The energy is symmetric under exchange of the species, so equal composition corresponds to zero field. Volume and couplings are held fixed when $T$ varies.

**P2. Electrons.** The carriers form a degenerate gas in a parabolic, isotropic band with mass $m$, density $n_e$ and Fermi wavenumber $k_F$. They scatter elastically from the static potential

$$U(\mathbf r)=\sum_i s_i\,v(\mathbf r-\mathbf R_i),$$

treated in the Born approximation. The potential $v$ is short-ranged enough to be represented by its integral $v_0$.

**P3. Distribution.** In a weak electric field the electron distribution is a shifted Fermi sphere, and its shift is fixed by momentum balance.

**P4. Finite mean free path.** The contribution of two sites a distance $R$ apart is multiplied by $e^{-R/l}$ for $R\le R_c$ and is set to zero for $R>R_c$. Here $l$ is the mean free path, and $R_c$ is a fixed multiple of $l$. Both are independent of $T$. The full pair average is used on both sides of the transition, without a separate band structure for the ordered phase.

**P5. Background.** All other scattering adds a resistivity $\rho_b(T)$ that is smooth at the transition.

**P6. Critical free energy.** Let $T_c$ be the transition temperature and $t=(T-T_c)/T_c$. Near $t=0$ the free energy per site is

$$f=f_r-B_\pm|t|^{2-\alpha},\qquad 0<\alpha<1,$$

with the upper sign for $t>0$ and the lower for $t<0$. The quantities $T_c$ and $B_\pm$ are smooth functions of the couplings, while $\alpha$ is independent of them. The remainder $f_r$ contains the smooth part and any weaker singularities. Its second derivatives with respect to $T$, and with respect to $T$ and one coupling, grow more slowly than $|t|^{-\alpha}$, if they grow at all.

The correlation length $\xi$ diverges as $t\to0$. The critical form at fixed pair distance is used where $\xi$ exceeds both $l$ and $R_c$.

### A.2 From momentum balance to the scattering integral

Let $\mathbf q=\mathbf k-\mathbf k'$ be the wavevector transferred in a collision. With plane waves normalised in $V$, the matrix element is

$$\langle\mathbf k'|U|\mathbf k\rangle=\frac{v_0}{V}\sum_i s_i e^{i\mathbf q\cdot\mathbf R_i}.$$

Its squared modulus contains the products $s_is_j$. Averaging over configurations gives

$$\left\langle|\langle\mathbf k'|U|\mathbf k\rangle|^2\right\rangle=\frac{v_0^2N}{V^2}\Gamma(\mathbf q),\qquad
\Gamma(\mathbf q)=\sum_{\mathbf R}\Gamma_{\mathbf R}e^{i\mathbf q\cdot\mathbf R},$$

where $\Gamma_{\mathbf R}$ is the average of $s_is_j$ over all pairs separated by $\mathbf R$. Since $s_i^2=1$, the on-site term is $\Gamma_0=1$ at every temperature.

The golden rule gives the transition rate

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{v_0^2N}{V^2}\Gamma(\mathbf q)\,\delta(E_{\mathbf k}-E_{\mathbf k'}).$$

For a small drift velocity $\mathbf u$, the shifted sphere is

$$f_{\mathbf k}=f_0(E_{\mathbf k})+\hbar\mathbf k\cdot\mathbf u\left(-\frac{\partial f_0}{\partial E}\right).$$

The rate is symmetric in $\mathbf k$ and $\mathbf k'$. The collision term is therefore $\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(f_{\mathbf k'}-f_{\mathbf k})$. Multiply it by $\hbar\mathbf k$, sum over $\mathbf k$ and both spins, and symmetrise the double sum. The momentum density $\mathbf P$ then obeys

$$\left.\frac{d\mathbf P}{dt'}\right|_{\rm coll}=-\frac1V\sum_{\mathbf k\mathbf k'}W_{\mathbf k\mathbf k'}\,\hbar^2\mathbf q(\mathbf q\cdot\mathbf u)\left(-\frac{\partial f_0}{\partial E}\right),$$

where $t'$ denotes time. The factor 2 for spin has cancelled the factor $1/2$ from symmetrisation. Cubic symmetry replaces $\mathbf q(\mathbf q\cdot\mathbf u)$ by $q^2\mathbf u/3$ in the sum.

The density of states per spin and volume at the Fermi level is $g=mk_F/(2\pi^2\hbar^2)$, and the electron density is $n_e=k_F^3/(3\pi^2)$. The shifted sphere carries the momentum density

$$\mathbf P=\frac{2g\hbar^2k_F^2}{3}\mathbf u=n_em\mathbf u .$$

Define the momentum relaxation time $\tau$ by $d\mathbf P/dt'|_{\rm coll}=-\mathbf P/\tau$. Each sum over states on the energy shell supplies a factor $Vg$ and an average over directions. Hence

$$\frac1\tau=\frac{2\pi\hbar v_0^2n_sg^2}{3n_em}\,\langle q^2\Gamma(\mathbf q)\rangle
=\frac{2\pi}{\hbar}n_sv_0^2g\,\frac{\langle q^2\Gamma(\mathbf q)\rangle}{2k_F^2},$$

where the brackets average over two independent points on the Fermi sphere. The second form uses $n_em=2g\hbar^2k_F^2/3$.

Let $\theta$ be the angle between $\mathbf k$ and $\mathbf k'$. Then $q^2=2k_F^2(1-\cos\theta)$ and $q\,dq=k_F^2\sin\theta\,d\theta$. At fixed $q$, the direction of $\mathbf q$ is uniformly distributed, because the pair of points has no preferred orientation. With $\bar\Gamma(q)$ denoting the directional average of $\Gamma(\mathbf q)$,

$$\langle q^2\Gamma\rangle=\frac1{2k_F^2}\int_0^{2k_F}q^3\bar\Gamma(q)\,dq .$$

The relaxation rate becomes

$$\frac1\tau=\frac1{\tau_0}\,\frac1{4k_F^4}\int_0^{2k_F}q^3\bar\Gamma(q)\,dq,\qquad
\frac1{\tau_0}=\frac{2\pi}{\hbar}n_sv_0^2g .$$

For an uncorrelated alloy, $\Gamma_{\mathbf R}=0$ except on site, so $\bar\Gamma=1$. The integral is then $4k_F^4$, and $\tau=\tau_0$.

In a steady state the field force balances the momentum loss. The alloy part of the resistivity is $m/(n_ee^2\tau)$, and its uncorrelated value is $\rho_0=m/(n_ee^2\tau_0)$.

### A.3 The integral as a sum over neighbour shells

The directional average of $e^{i\mathbf q\cdot\mathbf R}$ is $\sin(qR)/(qR)$. A pair at distance $R$ consequently enters the normalised integral with weight

$$w(x)=\frac1{4x}\int_0^2u^2\sin(ux)\,du,\qquad x=k_FR,\quad u=q/k_F .$$

Two integrations by parts give

$$\int_0^2u^2\sin(ux)\,du=-\frac{4\cos2x}{x}+\frac{4\sin2x}{x^2}+\frac{2(\cos2x-1)}{x^3}.$$

Since $\cos2x-1=-2\sin^2x$, the weight is

$$w(x)=-\frac{1}{x^2}\left[\cos2x-\frac{\sin2x}{x}+\frac{\sin^2x}{x^2}\right].$$

Its limit for $x\to0$ is 1, which reproduces the uncorrelated result.

Premise P4 now changes the weight of shell $n$ to $w_n=w(k_FR_n)e^{-R_n/l}$ and restricts the sum to $R_n\le R_c$. With the background of P5, the resistivity is

$$\rho(T)=\rho_b(T)+\rho_0\left[1+\sum_{R_n\le R_c}z_nw_n\Gamma_n(T)\right].$$

The sum contains finitely many shells. Its temperature derivative can therefore be taken term by term.

### A.4 Singular part of a pair correlation

The free energy per site is $f=-(k_BT/N)\ln Z$, with $Z$ the sum of $e^{-H/k_BT}$ over configurations. There are $Nz_n/2$ pairs in shell $n$. Differentiating $\ln Z$ with respect to $J_n$ brings down the sum of $s_is_j$ over these pairs, so

$$\frac{z_n}{2}\Gamma_n=-\frac{\partial f}{\partial J_n}.$$

This relation also covers a shell whose physical coupling is zero. The derivative is then evaluated at $J_n=0$.

The specific heat per site is $C=-T\,\partial^2f/\partial T^2$. Two temperature derivatives of the singular term in P6, with $T/T_c\to1$ in the prefactor, give the leading part

$$C_s=A_\pm|t|^{-\alpha},\qquad A_\pm=\frac{(2-\alpha)(1-\alpha)B_\pm}{T_c}.$$

The coupling derivative acts on $B_\pm$ and on $T_c$. Its action on $B_\pm$ leaves a term proportional to $|t|^{2-\alpha}$. Its action on $T_c$ lowers the power by one, because

$$\frac{\partial t}{\partial J_n}=-\frac{T}{T_c^2}\frac{\partial T_c}{\partial J_n}\;\to\;-\frac{\partial\ln T_c}{\partial J_n}.$$

The leading singular part of the correlation is therefore

$$\frac{z_n}{2}\Gamma_{n,s}=-(2-\alpha)B_\pm\,\mathrm{sgn}(t)\,|t|^{1-\alpha}\,\frac{\partial\ln T_c}{\partial J_n}.$$

On either side of the transition, the derivative of $\mathrm{sgn}(t)|t|^{1-\alpha}$ with respect to $T$ is $(1-\alpha)|t|^{-\alpha}/T_c$. Thus

$$\frac{z_n}{2}\frac{d\Gamma_{n,s}}{dT}=-\frac{\partial\ln T_c}{\partial J_n}\,C_s .$$

The factor multiplying $C_s$ is a derivative of the single function $T_c$. It has the same value above and below the transition.

The total energy provides a check. The energy per site is $-\sum_nJ_nz_n\Gamma_n/2$, so its singular temperature derivative is $C_s\sum_nJ_n\,\partial\ln T_c/\partial J_n$. Scaling all couplings by one factor scales $T_c$ by the same factor. Euler's theorem for homogeneous functions then makes the sum equal to 1, and the derivative is $C_s$, as required.

The condition on the mean free path enters through the order of the limits. The relation above concerns a fixed distance as $t\to0$. Below $T_c$, pairs much farther apart than $\xi$ have $|\Gamma_{\mathbf R}|$ tending to the square of the long-range order parameter. The power of $|t|$ in that square need not be $1-\alpha$. With $R_c<\xi$, such pairs do not enter the resistivity sum.

### A.5 The Fisher–Langer relation

Insert the singular derivative of each $\Gamma_n$ into the temperature derivative of the resistivity:

$$\frac{d\rho}{dT}=K\,C_s+r(T),\qquad
K=-2\rho_0\sum_{R_n\le R_c}w_n\frac{\partial\ln T_c}{\partial J_n}.$$

The remainder $r(T)$ contains the background slope and the terms from $f_r$ and from the couplings in $B_\pm$. By P5 and P6, $|t|^\alpha r(T)\to0$. For $K\ne0$ the leading behaviour is

$$\boxed{\frac{d\rho}{dT}=K A_\pm|t|^{-\alpha}+r(T)}$$

The slope has the specific-heat exponent. The ratio of its singular amplitudes above and below $T_c$ is

$$\frac{KA_+}{KA_-}=\frac{A_+}{A_-}.$$

The sign of $K$ depends on the weights $w_n$ and on how the couplings shift $T_c$. It is common to both sides, so it cancels from the ratio.

Integration of the singular slope from $T_c$ gives the corresponding part of the resistivity,

$$\rho_s(T)-\rho_s(T_c)=\frac{KT_cA_\pm}{1-\alpha}\,\mathrm{sgn}(t)\,|t|^{1-\alpha}.$$

The exponent $1-\alpha$ is positive. The resistivity thus remains finite and continuous at $T_c$, while its slope diverges for $\alpha>0$.

### A.6 Numerical illustration for a beta-brass model

The model has the beta-brass lattice and the Ising exponent $\alpha=$ 0.11, taken as an assumed parameter. The other assumed parameters are:

- a cubic lattice constant $a=$ 0.3 nm and 1.5 conduction electrons per site;
- a mean free path $l=$ 0.6 nm, with the cutoff $R_c$ at the fifth shell;
- a nearest-neighbour coupling of magnitude $|J_1|=$ 10 meV, with $J_1<0$ and all other couplings zero;
- a transition temperature $T_c=$ 740 K;
- a specific-heat amplitude $A_+=$ 1.5 $k_B$ per site and a ratio $A_+/A_-=$ 0.5.

Let $\epsilon_n=+1$ for a shell on the same sublattice as the central site, and $\epsilon_n=-1$ for one on the other sublattice. The response of the transition temperature is assumed to be

$$\frac{\partial\ln T_c}{\partial J_n}=\frac{\epsilon_nz_n}{8|J_1|}.$$

For $n=1$ this equals $1/J_1$, as scaling with a single coupling requires. The values for the other shells are model assumptions. The slope coefficient becomes

$$\frac K{\rho_0}=-\frac{S}{4|J_1|},\qquad S=\sum_{n=1}^5\epsilon_nz_nw_n .$$

The cubic cell contains two sites. The Fermi wavenumber is therefore $k_F=(3\pi^2n_e)^{1/3}=$ 14.9 nm$^{-1}$, with $n_e$ equal to twice the electron number per site divided by $a^3$. The shell contributions are:

| $n$ | $z_n$ | $R_n/a$ | $\epsilon_n$ | $w(k_FR_n)$ | $\epsilon_nz_nw_n$ |
|---|---|---|---|---|---|
| 1 | 8 | $\sqrt3/2$ | −1 | 0.00683 | −0.0354 |
| 2 | 6 | 1 | +1 | 0.0471 | 0.171 |
| 3 | 12 | $\sqrt2$ | +1 | −0.0249 | −0.147 |
| 4 | 24 | $\sqrt{11}/2$ | −1 | 0.0129 | −0.135 |
| 5 | 8 | $\sqrt3$ | +1 | 0.0165 | 0.0555 |

Their sum is $S=$ −0.0908. It is negative, so $K$ is positive in this model, and the singular part of the resistivity rises with temperature on both sides of $T_c$.

Take $|t|=$ 0.001, which is 0.740 K from the transition. In three dimensions, hyperscaling gives the correlation-length exponent $\nu=(2-\alpha)/3=$ 0.630. With an assumed amplitude of 0.1 nm on both sides, $\xi=$ 7.76 nm. This exceeds both $l$ and $R_c=$ 0.520 nm, as the derivation requires.

The singular slopes, divided by $\rho_0$, are

- above $T_c$: 6.27 × 10⁻⁴ K$^{-1}$;
- below $T_c$: 0.00125 K$^{-1}$.

Their ratio is 0.500, equal to the assumed specific-heat ratio. Moving from $|t|=$ 0.01 to $|t|=$ 0.001 multiplies the singular slope on either side by 1.29, the same factor as for the singular specific heat.